# Why compressed and stretched SiGe films of equal misfit roughen differently

**Question.** A Si$_{0.5}$Ge$_{0.5}$ film is compressed by about 2% on a silicon substrate and stretched by about 2% on a germanium substrate. If the two misfits are taken as equal in size and the elastic constants as the same in film and substrate, linear elasticity assigns the two films the same strain energy, and the same gain when their surfaces become wavy. Why should one of them roughen more easily than the other?

**Answer.** Below its roughening temperature the flat (001) surface is a facet, and a mound on it has to be built from steps. Elastic relaxation pays for those steps. In linear elasticity the payment is even in the strain, but the price of a step need not be.

## Where a linear term can survive

Let $e$ be the in-plane strain of the film, positive in tension. An unstrained bulk crystal is in equilibrium, so its energy has no term linear in $e$. This is a statement about a sum over all bonds. Individual bonds may be under tension or compression, provided that their contributions cancel. A step removes some bonds and keeps others, so the cancellation need not hold for the step energy.

A square lattice with spacing $a$ and a pair energy $\phi(r)$ between first and second neighbours shows this. Each atom owns two first-neighbour and two diagonal bonds, with energy $2\phi(a)+2\phi(\sqrt2\,a)$. Equilibrium with respect to $a$ requires

$$\phi'(a)+\sqrt2\,\phi'(\sqrt2\,a)=0 .$$

Now stretch the lateral direction by $1+e$. The bulk energy per atom is $\phi(a(1+e))+\phi(a)+2\phi\big(a\sqrt{1+(1+e)^2}\big)$, whose slope at $e=0$ is

$$a\phi'(a)+\frac{2a}{\sqrt2}\,\phi'(\sqrt2\,a)=a\big[\phi'(a)+\sqrt2\,\phi'(\sqrt2\,a)\big]=0 .$$

Place an unfinished row of $m$ atoms on a flat surface. It gains $m$ vertical bonds and $2m$ diagonal bonds, as $m$ bulk atoms would, but $m-1$ lateral bonds instead of $m$. The two ends of the row are two steps, and together they lack one lateral bond. With the atoms held at lattice sites, the energy of one step is therefore

$$\beta(e)=-\tfrac12\phi\big(a(1+e)\big),\qquad \beta'(0)=-\tfrac12 a\,\phi'(a).$$

This slope is non-zero whenever first neighbours push or pull on each other. For the Morse energy $\phi=(1-\mathrm e^{-3(r-1)})^2-1$, with well depth and preferred distance as units, minimization over $a$ and a bond sum give $\beta(0)=0.464$ and $\beta'(0)=0.941$. Here the attraction of second neighbours compresses the first-neighbour bonds. The missing bond is a compressed one, and compressing the lattice further makes it less valuable, so the step becomes cheaper. The lattice is held square in this example, since with this potential it would be unstable to shear. A softer Morse energy, with 1.5 in place of 3 in the exponent, makes the square lattice stable and gives $\beta(0)=0.473$ and $\beta'(0)=0.368$, with the same sign.

The toy model establishes the mechanism, not the sign for SiGe. That sign depends on the reconstruction and rebonding at the real step edge. To first order in strain I write

$$\beta(e)=b_0+b_1e ,$$

where $\beta$ is the step free energy per length at the growth temperature. Steps are cheaper under compression if $b_1>0$, and under tension if $b_1<0$.

## The elastic payment is even in strain

Take isotropic elasticity with Young modulus $E$ and Poisson ratio $\nu$, equal in film and substrate. The flat film carries the biaxial stress $S=Ee/(1-\nu)$. Let its surface acquire a small-slope profile $h(\mathbf r)$ at fixed film volume, with troughs that stay inside the film. For a further displacement $\mathbf u$, the energy contains a quadratic elastic part and the work of the existing stress,

$$\int S\,(\partial_xu_x+\partial_yu_y)\,dV=-\int S\,\nabla h\cdot\mathbf u\,d^2r .$$

The divergence theorem was used, with the outward surface normal $(-\nabla h,1)$ to first order. The profile thus acts as a shear traction $\mathbf t=S\nabla h$ on a flat half-space, and the energy at the minimum is $-\frac12\int\mathbf t\cdot\mathbf u\,d^2r$.

The response to $t\cos qx$ follows from the Airy function

$$\chi=-\frac tq\,z\,\mathrm e^{qz}\sin qx,\qquad z<0 .$$

At $z=0$ it gives $\sigma_{xz}=-\partial_x\partial_z\chi=t\cos qx$, $\sigma_{zz}=\partial_x^2\chi=0$ and $\sigma_{xx}=\partial_z^2\chi=-2t\sin qx$. In plane strain $\partial_xu_x=(1-\nu^2)\sigma_{xx}/E$, hence

$$u_x=\frac{2(1-\nu^2)}{Eq}\,t\cos qx .$$

In a general profile each Fourier component $h_{\mathbf k}$ has a traction of magnitude $Sk|h_{\mathbf k}|$ along $\mathbf k$, so the same response applies:

$$\Delta U=-W\int\frac{d^2k}{(2\pi)^2}\,k\,|h_{\mathbf k}|^2,\qquad
W=\frac{(1-\nu^2)S^2}{E}=\frac{E(1+\nu)}{1-\nu}\,e^2 .$$

Reversing the strain leaves $W$ unchanged.

## The gain and cost of a mound

Consider a cone of base radius $R$ and fixed slope $s$. Since $1/k$ is the two-dimensional transform of $1/(2\pi r)$, the integral above equals

$$\frac1{2\pi}\iint\frac{\nabla h\cdot\nabla'h'}{|\mathbf r-\mathbf r'|}\,d^2r\,d^2r'=g\,s^2R^3 ,$$

where $\nabla h=-s\hat{\mathbf r}$ inside the base. To find the number $g$, set $R=1$, count the region $r<r'$ twice and write $r=tr'$. The integral over $r'$ gives $\int_0^1r'^2dr'=\frac13$, so $g=\frac23Q$ with

$$Q=\int_0^{2\pi}\!d\varphi\,\cos\varphi\int_0^1\frac{t\,dt}{\sqrt{1+t^2-2t\cos\varphi}} .$$

The inner integral is elementary. With $\psi=\varphi/2$ it equals

$$2\sin\psi-1+\cos\varphi\,\ln\!\Big(1+\frac1{\sin\psi}\Big).$$

The first term contributes $4\int_0^\pi(1-2\sin^2\psi)\sin\psi\,d\psi=-\frac83$ to $Q$, and the second contributes zero. As $\cos^2\varphi=\frac12(1+\cos4\psi)$, the third contributes

$$\int_0^\pi(1+\cos4\psi)\,[\ln(1+\sin\psi)-\ln\sin\psi]\,d\psi .$$

Its parts follow from two Fourier series and one integration by parts:

- The series $\ln\sin\psi=-\ln2-\sum_n\cos(2n\psi)/n$ gives $\int_0^\pi\ln\sin\psi\,d\psi=-\pi\ln2$ and $\int_0^\pi\cos4\psi\ln\sin\psi\,d\psi=-\pi/4$.
- Shifting $\psi$ by $\pi/2$ and using $1+\cos\theta=2\cos^2(\theta/2)$ gives $\int_0^\pi\ln(1+\sin\psi)\,d\psi=\pi\ln2+8\int_0^{\pi/4}\ln\cos y\,dy$. With $\ln\cos y=-\ln2-\sum_n(-1)^n\cos(2ny)/n$ this is $-\pi\ln2+4G$, where $G=1-\frac19+\frac1{25}-\dots$ is Catalan's constant.
- Integration by parts gives $\int_0^\pi\cos4\psi\ln(1+\sin\psi)\,d\psi=-\int_0^\pi\sin\psi\,(1-2\sin^2\psi)(1-\sin\psi)\,d\psi=\frac23-\frac\pi4$.

The third contribution is therefore $4G+\frac23$. Then $Q=4G-2$ and

$$g=\tfrac83\big(G-\tfrac12\big)=1.109 .$$

For steps of height $h_0$, the flank has a step length $s/h_0$ per base area. Taking $\beta$ as independent of step direction, the mound energy is

$$U(R)=\frac{\pi\beta s}{h_0}R^2-Wgs^2R^3 .$$

Small mounds cost energy because steps scale as $R^2$, while relaxation scales as $R^3$. Setting $dU/dR=0$ gives the critical radius, and insertion gives the barrier:

$$R^*=\frac{2\pi\beta}{3h_0Wsg},\qquad
B=\frac{\pi\beta s}{3h_0}R^{*2}=\frac{4\pi^3\beta^3}{27\,h_0^3W^2s\,g^2} .$$

At equal $|e|$, with composition, slope and temperature held fixed, everything except $\beta$ cancels:

$$\frac{B(+|e|)}{B(-|e|)}=\left(\frac{b_0+b_1|e|}{b_0-b_1|e|}\right)^3 .$$

For small strain the logarithm of this ratio is $6b_1|e|/b_0$. The step energy is small to begin with, so a modest linear term is a large fraction of it, and the barrier cubes the result.

The formula requires $|b_1e|<b_0$. If $b_1>0$, the compressed barrier vanishes as $|e|\to b_0/b_1$, where the linear law predicts free steps and higher terms in $\beta$ are needed. The stretched barrier varies as $(b_0+b_1e)^3/e^4$. It still falls with growing strain, but tends only to a $1/e$ decrease where $b_1e\gg b_0$.

A long ripple $h=A\cos qx$ has a different exponent. Its mean absolute slope is $2Aq/\pi$, so its energy per area is

$$q\left[\frac{2\beta A}{\pi h_0}-\frac{WA^2}2\right].$$

The maximum lies at $A=2\beta/(\pi h_0W)$. Multiplication by the period $2\pi/q$ gives a barrier $4\beta^2/(\pi h_0^2W)$ per length of ridge, nearly independent of wavelength as long as the ripple is many steps high. The ratio between the two signs is then the square of the step-energy ratio. In the compressed example below, the critical amplitude is only 0.28 nm, about one step height. With so few steps the elastic gain also grows with the logarithm of the wavelength. The barrier then falls as the ripple gets longer, and neither the continuum formula nor the square law applies to that example. Above the roughening temperature there is no cost proportional to $|\nabla h|$, and neither barrier formula applies.

## Numbers for a 2% misfit

The following round values are in the regime of Si$_{0.5}$Ge$_{0.5}$ on Si and on Ge: $|e|=0.020$, $E=115$ GPa, $\nu=0.28$, $h_0=0.27$ nm (a double-layer step), $s=0.20$ and $T=773$ K. The step parameters are model choices, $b_0=0.10$ eV/nm and $b_1=2.0$ eV/nm. Divided by the step height, this $b_1$ is about 1.2 N/m, the usual size of a surface stress.

The stress magnitude is $115\times0.020/0.72=3.19$ GPa, and

$$W=115\ \text{GPa}\times\frac{1.28}{0.72}\times(0.020)^2=0.510\ \text{eV/nm}^3 .$$

The step energies are $0.10\mp2.0\times0.020$, or 0.060 eV/nm in compression and 0.140 eV/nm in tension. For the compressed film,

$$R^*=\frac{2\pi\times0.060}{3\times0.27\times0.510\times0.20\times1.109}=4.1\ \text{nm},$$

$$B=\frac{\pi\times0.060\times0.20}{3\times0.27}\,(4.11)^2=0.79\ \text{eV}.$$

The stretched film has $R^*=9.6$ nm and $B=10.0$ eV. The barrier ratio is $(0.140/0.060)^3=12.7$.

With $k_BT=0.0666$ eV, the barriers are 12 $k_BT$ and 150 $k_BT$. For mounds of this slope, and with collisions between wandering steps neglected, the first can be crossed by thermal fluctuations; the second cannot in any practical time. Without the linear term both films would have a barrier of 3.6 eV, or 55 $k_BT$. In this model the linear term therefore lowers the barrier from 55 to 12 $k_BT$ in compression and raises it from 55 to 150 $k_BT$ in tension.

## What the model leaves out

**Bulk anharmonicity** also distinguishes the signs. I estimated it with the Stillinger–Weber potential for pure silicon, straining the crystal biaxially and letting its normal spacing relax. At 2% the stress is 3.15 GPa in compression and 2.88 GPa in tension. At fixed stiffness $B\propto S^{-4}$, so the stress difference would give a barrier ratio of $(3.15/2.88)^4\approx1.4$, in the same direction as the step term chosen here. The stress–strain curve is also flatter in tension, so a stretched film yields more to a given force, which works against this ratio at the same order in $e$. Including the strained stiffness in the surface response lowers the ratio from 1.4 to about 1.3 for this potential. Measured third-order elastic constants of silicon give somewhat larger values, about 1.7 and 1.4. Each of these contributions, like the step term, begins linearly in $e$ in the logarithm of the ratio. With the step parameters chosen here, the step term dominates because $b_1/b_0$ is large, not because bulk driving is strictly quadratic.

**Relaxation of the flanks** changes the linear term. The surface dilation has Fourier components $-2(1-\nu^2)Skh_{\mathbf k}/E$. Averaging over the base leads to the same integral $Q$ and a relative strain loss $(1+\nu)Qs/\pi=13.6\%$. If a step responds to the mean of the two in-plane strains, $b_1$ is reduced by this fraction and the barrier ratio falls to 8.7. If it responds only to the strain across the step, the average over the base is instead 5% larger than in the flat film, and the ratio rises to about 15.

**Discrete steps** matter because the critical mounds are only 0.8 and 1.9 nm high. I replaced each cone by concentric rings, with each step force spread as a Lorentzian of half-width $h_0/2$, and evaluated the Fourier integral numerically. The largest energies are 0.85 eV at three rings and 10.5 eV at seven, a ratio of 12.3. The profile and its half-width are choices, and changing them acts roughly as a shift of $\beta$. A uniform spread of the same half-width, for example, acts like a Lorentzian about 4.5 times narrower. Halving or doubling it moves the compressed barrier to about 0.5 or 1.2 eV and the ratio to about 16 or 10.

**Cubic anisotropy and finite slope** raise both barriers and leave their ratio unchanged. With cubic elastic constants midway between those of silicon and germanium, $W$ is about 0.42 eV/nm$^3$, which raises the barriers by about half. For a cone of slope 0.20 the elastic gain is about 9% below the small-slope value, which raises them by about another 20%. Together these corrections would bring the compressed barrier to about 1.4 eV.

**Unequal misfits and substrates** break the symmetry already within linear elasticity, and both favour the stretched film. The measured lattice parameter of Si$_{0.5}$Ge$_{0.5}$, about 0.5538 nm, lies below the mean of Si and Ge, so the misfits are about $-1.93\%$ and $+2.17\%$. Since $B\propto\beta^3/e^4$, this lowers the ratio from 12.7 to about 8. Germanium is also the softer substrate: its (001) surface yields about 25% more to a shear traction than that of silicon. For a film much thinner than the mound radius this divides the ratio by a further factor of up to 1.55, and the factor fades as the film gets thicker.

**Elastic step repulsion** arises because each step acts as a force dipole. A line force $F$ displaces the surface by $-CF\ln|x|$, with $C=2(1-\nu^2)/(\pi E)$, so two equal dipoles $D$ at distance $x$ repel with energy $CD^2/x^2$. Summed over steps spaced by $l=h_0/s=1.35$ nm, this costs $\pi^2CD^2/(6l^2)$ per step length. If the step responds only to the strain across it, $D^2=b_1^2+(\tau h_0)^2$, and a rough surface stress $\tau=1.5$ N/m gives 0.008 eV/nm. Added to both step energies, it would lower the ratio to about 10 and raise the compressed barrier to about 1.1 eV. This is the cost in a long train of steps. Straight trains of only three and seven steps, the numbers found above, cost about 0.0035 and 0.0053 eV/nm, which leaves the ratio near 12 and the compressed barrier near 0.9 eV.

**Step wandering** can matter much more. Steps cannot cross, so crowding them costs entropy. In a long train this adds $\pi^2(k_BT)^2/(6\tilde\beta l^2)$ per step length, where $\tilde\beta$ is the step stiffness. For an isotropic step $\tilde\beta=\beta$, and the cost is about 0.07 eV/nm in compression and 0.03 eV/nm in tension. The compressed barrier would then be roughly 7 eV and the ratio only between 2 and 3. The barriers quoted above therefore apply to steps that are much stiffer than this, or locked in place by the structure of the flank.

**Supersaturation** helps both signs. A mound has volume $\pi sR^3/3$, and the volume per atom is roughly $h_0^3$. An excess chemical potential of $3Wsgh_0^3/\pi=2.1$ meV per atom therefore doubles the $R^3$ gain. It divides both barriers by four and leaves their ratio unchanged.

**Dislocations** offer another way to relax. The Matthews–Blakeslee condition for 60° dislocations with Burgers vector $b=0.39$ nm,

$$h_c=\frac{b(1-\nu/4)}{4\pi(1+\nu)|e|}\left[\ln\frac{h_c}{b}+1\right],$$

gives 3.6 nm. In thicker films dislocations may reduce the strain before mounds form.

## Comparison with real films

The strain, moduli and temperature are typical of SiGe growth, and the slope is that of the {105} facets found on compressed Ge-rich islands. Compressed SiGe films are indeed known to roughen more readily than stretched ones of similar misfit, which agrees with $b_1>0$. The least secure assumption is that a flank is a train of independent steps with one isotropic $\beta$. A reconstructed {105} facet has its own strain-dependent energy, and single-layer steps bring further forces from the differing surface stresses of adjacent terraces. These effects are not calculated here, but the barrier is sensitive to them: raising the compressed step energy from 0.060 to 0.070 eV/nm increases $B$ by a factor of 1.6. The barrier heights are therefore illustrative. The sign of $b_1$ sets the direction of the asymmetry only as long as the linear step term outweighs the strain dependence of the facet energy and of the step interactions.
